# Crank-Nicolson stability does not prevent oscillations after a composition step

Join two pieces of MnO whose cation-vacancy fractions are 0.020 on the left and 0.010 on the right, and compute their interdiffusion by the Crank-Nicolson method with a time step that is long for the grid. After one step the cell to the left of the contact holds 0.0113 and the cell to the right 0.0187. These two cells have almost exchanged their values, and the gradient at the contact has the wrong sign. A reaction-front calculation that took its front velocity from this gradient would move the front backwards. Nothing has blown up, and the method lets no wave grow, however long the time step.

## The belief and its appeal

The belief is this: Crank-Nicolson is unconditionally stable, so the time step is limited by the accuracy wanted and no step can make the solution oscillate. Its premise is true. The method is also second-order accurate in time for smooth profiles, whereas backward Euler is first-order. It seems natural that the more accurate of two stable methods should also be the safer one after a sudden change of composition.

The error lies in the word "stable". Stability limits the size of the factor by which each wave is multiplied in a time step. It says nothing about the sign.

## The factor of a single wave

Take one dimension, a constant diffusion coefficient $D$, and equal cells of width $h$. Let $u_j^n$ be the composition of cell $j$ after $n$ steps of length $\Delta t$, and define

$$r=\frac{D\,\Delta t}{h^2},\qquad \delta^2u_j=u_{j+1}-2u_j+u_{j-1}.$$

Backward Euler evaluates the diffusion term at the new time, and Crank-Nicolson averages it over the old and new times:

$$u_j^{n+1}-u_j^n=r\,\delta^2u_j^{n+1}\quad\text{(BE)},$$

$$u_j^{n+1}-u_j^n=\tfrac r2\left(\delta^2u_j^{n+1}+\delta^2u_j^n\right)\quad\text{(CN)}.$$

For a wave $u_j=e^{i\theta j}$, where $\theta=kh$ is the wavevector times the cell width,

$$\delta^2e^{i\theta j}=(e^{i\theta}+e^{-i\theta}-2)e^{i\theta j}=-4\sin^2(\theta/2)\,e^{i\theta j}.$$

Write $z=4r\sin^2(\theta/2)\ge0$ and let $G$ be the factor gained in one step. The two schemes become $G-1=-zG$ and $G-1=-\tfrac z2(G+1)$, so that

$$G_{BE}=\frac1{1+z},\qquad G_{CN}=\frac{1-z/2}{1+z/2}.$$

If time were treated exactly on the same grid, the factor would be $e^{-z}$.

Since $|1-z/2|\le1+z/2$, no wave grows in Crank-Nicolson, whatever the value of $r$. That is the whole content of unconditional stability here. But $G_{CN}$ is negative for $z>2$ and tends to $-1$ as $z\to\infty$. The shortest wave, with $\theta=\pi$ and a wavelength of two cells, has

$$G_{CN}(\pi)=\frac{1-2r}{1+2r},\qquad G_{BE}(\pi)=\frac1{1+4r}.$$

The waves that diffusion should erase first are hardly damped by Crank-Nicolson at large $r$, and their sign is reversed at every step. Backward Euler damps them and keeps their sign.

For the MnO couple I take $D=3\times10^{-7}$ cm²/s at 1273 K, a rough value, with $h=1$ µm and $\Delta t=1$ s. Since 1 cm² is $10^8$ µm², $r=30\times1/1^2=30$. The shortest wave is multiplied by $-59/61=-0.967$ in Crank-Nicolson and by $1/121=0.0083$ in backward Euler; the exact grid factor is about $10^{-52}$. The fault is not confined to that wave. At a wavelength of ten cells the factors are $-0.70$ and $0.08$, against an exact $10^{-5}$. At forty cells, $z<2$ and Crank-Nicolson is the better method: $0.461$ against an exact $0.478$, with $0.575$ for backward Euler.

## Why a composition step excites these waves

A negative factor does harm only if the profile contains the wave. Let the initial step have height 1, with $u_j=1$ for $j\le0$ and $u_j=0$ for $j\ge1$, on a grid so long that its ends do not matter. Consider the differences $d_j=u_j-u_{j+1}$. The scheme is linear and the same in every cell, so the $d_j$ obey it too. Initially $d_0=1$ and all others vanish:

$$d_j^0=\frac1{2\pi}\int_{-\pi}^{\pi}e^{i\theta j}\,d\theta .$$

All wavevectors enter with equal weight. Each gains $G^n$ in $n$ steps. The jump across the contact, relative to its initial value, is therefore

$$J_n=d_0^n=\frac1\pi\int_0^\pi G(\theta)^n\,d\theta ,$$

where the evenness of $G$ has halved the range.

For one step we need the average of $1/(1+a\sin^2(\theta/2))$. Put $t=\tan(\theta/2)$, so that $\sin^2(\theta/2)=t^2/(1+t^2)$ and $d\theta=2\,dt/(1+t^2)$:

$$\frac1\pi\int_0^\pi\frac{d\theta}{1+a\sin^2(\theta/2)}=\frac2\pi\int_0^\infty\frac{dt}{1+(1+a)t^2}=\frac1{\sqrt{1+a}} .$$

Backward Euler has $a=4r$. For Crank-Nicolson, write $1-z/2=2-(1+z/2)$, which gives

$$G_{CN}=\frac2{1+z/2}-1,$$

and use $a=2r$. Hence

$$J_1^{BE}=\frac1{\sqrt{1+4r}},\qquad J_1^{CN}=\frac2{\sqrt{1+2r}}-1 .$$

At $r=30$ these are $1/11=0.091$ and $2/\sqrt{61}-1=-0.744$. The exact solution, taken at the two cell centres, gives $0.051$. Backward Euler leaves the contact too sharp, by a factor of 1.8, but with the right sign. Crank-Nicolson reverses it.

## The limit on the time step

$J_1^{CN}$ is negative when $\sqrt{1+2r}>2$, that is, when $r>3/2$. This is a weaker restriction than $r\le1/2$, which would keep every wave factor non-negative. To see that $3/2$ is the true limit for the profile away from the ends of the grid, read the last expression for $G_{CN}$ as a statement about whole profiles: a Crank-Nicolson step is twice the result $w$ of a backward Euler step of half the length, minus the old profile.

The backward Euler result of non-negative data is non-negative. With $s=r/2$ and old profile $b_j\ge0$ it satisfies

$$(1+2s)w_j=s(w_{j-1}+w_{j+1})+b_j .$$

Suppose $b$ is a single filled cell, so that $w$ vanishes far away, and suppose $w$ were negative somewhere. At its lowest point both neighbours are at least $w_j$, so $(1+2s)w_j\ge2sw_j+b_j$, or $w_j\ge b_j\ge0$, a contradiction. The argument holds for any $s>0$.

The Crank-Nicolson response to one filled cell is thus $2w_j\ge0$ in every other cell, and $2/\sqrt{1+2r}-1$ in the cell itself. All are non-negative if and only if $r\le3/2$. Any non-negative profile is a sum of filled cells, so it then stays non-negative at every later step. Applied to the differences $d_j$, the same result says that a falling profile never acquires a rise. For $1/2<r\le3/2$ the shortest waves do change sign, but the rest of the spectrum outweighs them. Backward Euler has both properties at every $r$. The value $3/2$ holds on a grid whose ends do not matter, and beside a boundary the limit can be lower. A filled end cell goes negative above $r=4-2\sqrt2\approx1.17$ if the composition is held at zero one cell further out, and above $r\approx0.72$ if it is held at zero on the cell's outer face. A step one cell from a sealed end inverts above $r\approx1.17$.

In the example, $r\le3/2$ requires $\Delta t\le0.05$ s, twenty times shorter than the step used.

Above the limit, the form of the damage depends on the initial profile. For the single step, $w$ falls monotonically and, by symmetry about the contact, lies between $1/2$ and 1 on the left and between 0 and $1/2$ on the right. The new values, $2w-1$ on the left and $2w$ on the right, then stay between 0 and 1. The first step produces an inversion without an overshoot, so a check for compositions out of range would miss it. In the computed run the vacancy fraction stayed between 0.010 and 0.020, to the printed digits, for all 130 steps. A layer one cell thick behaves differently: with height 1 on an empty background, its cell goes to $-0.744$ at $r=30$, a negative concentration.

## How long the ringing lasts

For $r\gg1$ the integral for $J_n$ splits at $z=2$, which lies at a small angle, $\theta\approx\sqrt{2/r}$. Below it, for many steps, long waves dominate and $G^n\approx e^{-nz}\approx e^{-nr\theta^2}$. They contribute

$$\frac1\pi\int_0^\infty e^{-nr\theta^2}d\theta=\frac1{\sqrt{4\pi rn}},$$

which is the physical decay of the jump. Above the split $G$ is negative, and for large $z$

$$\ln|G|=\ln(1-2/z)-\ln(1+2/z)\approx-\frac4z=-\frac1{r\sin^2(\theta/2)} .$$

Let $x=n/r$ and $t=\tan((\pi-\theta)/2)$, so that $1/\sin^2(\theta/2)=1+t^2$. Extending the integral down to $\theta=0$ adds little, because that range is narrow and the integrand there is small. The short waves contribute $(-1)^nF(x)$, with

$$F(x)=\frac2\pi\int_0^\infty\frac{e^{-x(1+t^2)}}{1+t^2}\,dt .$$

Here $F(0)=1$, and differentiation removes the denominator:

$$F'(x)=-\frac2\pi e^{-x}\int_0^\infty e^{-xt^2}dt=-\frac{e^{-x}}{\sqrt{\pi x}} .$$

This is also the derivative of $\operatorname{erfc}\sqrt x$, which equals 1 at $x=0$. Therefore

$$J_n\approx(-1)^n\operatorname{erfc}\sqrt{n/r}+\frac1{\sqrt{4\pi rn}}\qquad(r\gg1).$$

At $r=30$ this differs from the full integral by at most 0.0033, in units of the initial jump, over the first 130 steps.

With $t=n\Delta t$ now denoting time, $n/r=t/\tau$, where

$$\tau=r\,\Delta t=\frac{D\,\Delta t^2}{h^2},$$

which is 30 s in the example. The gradient is last reversed at the odd step where the two terms balance. For $n\gg r$, $\operatorname{erfc}\sqrt x\approx e^{-x}/\sqrt{\pi x}$, and the balance reads

$$e^{-n/r}\sqrt{\frac r{\pi n}}=\frac1{2\sqrt{\pi rn}}\quad\Rightarrow\quad e^{-n/r}=\frac1{2r}\quad\Rightarrow\quad n\approx r\ln(2r).$$

This gives 123 steps; the full integral gives 119, or about two minutes of simulated time.

Refining the grid at fixed $\Delta t$ makes matters worse. Halving $h$ raises $r$ to 120, and the last reversal moves to step 647. Refining both together with $\Delta t/h$ fixed leaves $\tau$ unchanged. The physical jump between neighbouring cells then shrinks in proportion to $h$, but the false one remains $\operatorname{erfc}\sqrt{t/\tau}$ at a given time. Along that path the largest error does not vanish.

## What crosses the contact

The material transferred is less badly wrong than the gradient. Per unit step height the flux is $DJ/h$, and Crank-Nicolson uses its average over the old and new times:

$$M_1^{CN}=\frac{D\Delta t}{h}\,\frac{1+J_1^{CN}}2=\frac{rh}{\sqrt{1+2r}},\qquad M_1^{BE}=\frac{D\Delta t}{h}J_1^{BE}=\frac{rh}{\sqrt{1+4r}} .$$

The exact gradient at the contact is $1/\sqrt{4\pi Dt}$. Multiplied by $D$ and integrated over the first step, it gives $\sqrt{D\Delta t/\pi}=h\sqrt{r/\pi}$. For the step of 0.01 in vacancy fraction, the transfers are 0.0384 µm (CN), 0.0273 µm (BE) and 0.0309 µm (exact): 24% too much and 12% too little. In the second step $J_1+J_2=-0.7439+0.7481=0.0042$, so Crank-Nicolson moves almost nothing. A front velocity taken from the scheme's own averaged flux therefore comes out uneven in these two steps, while one taken from the end-of-step gradient has the wrong sign after the first.

## The cure, and a control

If sharp initial content is the cause, a smooth start should remove the ringing at the same $r$. Starting from the exact profile at 10 s and running to 40 s, the largest error in vacancy fraction is $4.6\times10^{-8}$ for Crank-Nicolson and $1.3\times10^{-5}$ for backward Euler. The Crank-Nicolson figure is helped by a partial cancellation between a time error of $1.1\times10^{-7}$ and a grid error of $7\times10^{-8}$. Starting from the step and running to the same time, the errors are $5.1\times10^{-4}$ and $1.7\times10^{-5}$. The first of these is 5% of the initial step, and it is the ringing: half of $\operatorname{erfc}\sqrt{40/30}\approx0.10$ on each side of the contact.

The remedy is to let backward Euler remove the short waves first. Replace the first two Crank-Nicolson steps by four backward Euler steps of length $\Delta t/2$. The shortest wave is then multiplied by $(1+2r)^{-4}=61^{-4}\approx7\times10^{-8}$ before Crank-Nicolson takes over. The cost for long waves follows from $\ln G_{BE}=-z+z^2/2-\dots$: the four half steps add an error $4(z/2)^2/2=z^2/2$ to the exponent, once, whereas $n$ full backward Euler steps add $nz^2/2$. At a fixed time the first is of order $\Delta t^2$ and the second of order $\Delta t$, so second-order accuracy survives. The error at 40 s falls to $4.3\times10^{-7}$, about a fortieth of that of backward Euler. The estimate for $n=40$ gives the same ratio, but errors of the grid and of Crank-Nicolson itself also enter, so the closeness of the agreement is partly accidental.

## The model beside real MnO

The oxide's diffusion coefficient is a rough figure, and it varies with temperature and vacancy content. Since $r$ is proportional to $D$, the example would leave the oscillating regime only if $D$ were twenty times smaller. Letting $D$ fall from $4\times10^{-7}$ cm²/s on the left to $2\times10^{-7}$ on the right changes $J_1^{CN}$ from $-0.744$ to $-0.752$ if the contact face is given the arithmetic mean of the two values; the harmonic mean, which suits two half cells in series, makes the inversion slightly weaker instead. A temperature 10 K higher, with a rough activation energy of 1 eV, gives $-0.753$. Ideal contact is the more doubtful assumption: a contact resistance equal to that of one cell reduces the inversion to $-0.546$, and a real joint may have more. With a resistance equal to that of ten cells, the first step no longer inverts the jump. The formal Debye length, 0.2 nm, is below the lattice parameter and cannot be taken literally, but it supports local neutrality on a 1 µm grid. Reaction at the contact and fast diffusion along grain boundaries are left out. The inversion belongs to the numerical method, and no measurement on MnO would show it. The values used here are collected in the numerical output below.

## Computed values

```
temperature: 1273 K
rough chemical diffusion coefficient: 3.0e-07 cm^2/s
cell width: 1.0 um; time step: 1.0 s; cells: 600
vacancy fractions left, right: 0.020, 0.010
r = D dt/h^2: 30.00 (dimensionless)
factor per step: wavelength in cells, exact on grid, CN, BE
   2  7.668e-53  -0.96721  +0.00826
   4  8.757e-27  -0.93548  +0.01639
  10  1.055e-05  -0.70280  +0.08026
  40  4.777e-01  +0.46055  +0.57514
vacancy fraction in cells left and right of contact after step 1
  exact: 0.015257, 0.014743
  CN: 0.011280, 0.018720
  BE: 0.015455, 0.014545
relative jump after step 1, exact: 0.05147
relative jump after step n: n, CN, BE
   1  -0.74393  +0.09091
   2  +0.74812  +0.04583
   3  -0.62418  +0.03428
  10  +0.43025  +0.01694
  39  -0.09858  +0.00833
  40  +0.11058  +0.00822
CN range of vacancy fraction in 130 steps: 0.010000 to 0.020000
one-cell layer of height 1 after one CN step: -0.74393
largest dt with r <= 3/2: 0.050 s
ringing time D dt^2/h^2: 30.0 s
largest error of large-r jump law: 0.0033
last step with reversed gradient: 119
estimate r ln(2r): 122.8 steps
half cell width: r = 120.0, last reversed step 647
vacancy content moved in step 1 (fraction times um)
  exact 0.03090, CN 0.03841, BE 0.02727
largest vacancy-fraction error at 40 s
  CN 5.12e-04, BE 1.74e-05, damped start 4.28e-07
same, started from exact smooth profile at 10 s
  CN 4.58e-08, BE 1.29e-05
CN relative jump after step 1 with neglected effects
  D from 4e-7 (left) to 2e-7 cm^2/s (right): -0.75163
  contact resistance of one cell: -0.54598
  10 K hotter, 1.0 eV: -0.75272, D ratio 1.0736
rough inputs: lattice 0.44 nm, permittivity 18
formal Debye length: 0.197 nm
erfc tail at sealed ends at 40 s: 9.1e-10
```
